# Quenching near absorbing surfaces: z⁻³ for half-spaces, z⁻⁴ for weakly conducting sheets: test program

```python
"""
Quenching of a dipole emitter at height z above an absorbing surface.
Results under test (perpendicular dipole, rates in units of the free rate):
  lossy half-space, small x :       (3/8) Im[(eps-1)/(eps+1)] / x^3
  weak sheet, eta << x << 1 :       (9/16) eta / x^4
  sheet, x << eta and x << 1 :      (3/8) / (eta x^2)
    (for eta >> 1 this also needs x^2 ln(eta/x) << 1)
Symbols: x = k0 z, k0 = omega/c, eps = permittivity of the half-space,
eta = sigma/(2 eps0 c) with sigma the real sheet conductivity,
q = kz/k0 in vacuum, q = i*kappa for evanescent waves.
Time factor exp(-i omega t); r_p = +1 for a perfect mirror.
"""
import numpy as np
from scipy.integrate import quad, dblquad
from scipy.constants import c, epsilon_0


def inner_q(q, eps):
    return np.sqrt(eps - 1 + q * q + 0j)


def half_p(eps):
    return lambda q: (eps*q - inner_q(q, eps)) / (eps*q + inner_q(q, eps))


def half_s(eps):
    return lambda q: (q - inner_q(q, eps)) / (q + inner_q(q, eps))


def sheet_p(eta):
    return lambda q: eta * q / (1 + eta * q)


def sheet_s(eta):
    return lambda q: -eta / (q + eta)


def laplace(func, x):
    """Integral of func(kappa) exp(-2 kappa x) over kappa from 0 to infinity."""
    edges = sorted({0.0, min(0.1 * x, 1.0), min(10 * x, 4.0), 5.0, 20.0, 60.0})
    total = 0.0
    for a, b in zip(edges[:-1], edges[1:]):
        total += quad(lambda t: func(t / (2*x)) * np.exp(-t) / (2*x),
                      a, b, limit=300, epsabs=0, epsrel=1e-9)[0]
    return total


def evan_perp(x, rp):
    return 1.5 * laplace(lambda k: (1 + k*k) * np.imag(rp(1j*k)), x)


def evan_par(x, rp, rs):
    return 0.75 * laplace(
        lambda k: np.imag(rs(1j*k)) + k*k*np.imag(rp(1j*k)), x)


def prop_perp(x, rp):
    return 1.5 * quad(lambda q: (1 - q*q)
                      * np.real(rp(q) * np.exp(2j*q*x)), 0, 1)[0]


def prop_par(x, rp, rs):
    return 0.75 * quad(lambda q: np.real((rs(q) - q*q*rp(q))
                       * np.exp(2j*q*x)), 0, 1)[0]


def radiated(x, rp, through_sheet):
    """Power reaching the far field, above and (for a sheet) also below."""
    def density(q):
        up = abs(1 + rp(q) * np.exp(2j*q*x))**2
        down = abs(1 - rp(q))**2 if through_sheet else 0.0
        return 0.75 * (1 - q*q) * (up + down)
    return quad(density, 0, 1)[0]


def exponent(x, rp, h=0.01):
    up, down = evan_perp(x*np.exp(h), rp), evan_perp(x*np.exp(-h), rp)
    return np.log(up / down) / (2*h)


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Rate integrals against the closed field of an image dipole of strength r.
r0 = 0.3 + 0.5j
for x in (0.3, 0.7, 1.6):
    d = 2 * x
    wave = np.exp(1j * d)
    image_perp = 3 * np.imag(r0 * wave * (1/d**3 - 1j/d**2))
    image_par = 1.5 * np.imag(-r0 * wave * (1/d + 1j/d**2 - 1/d**3))
    const_p, const_s = (lambda q: r0), (lambda q: -r0)
    assert close(prop_perp(x, const_p) + evan_perp(x, const_p),
                 image_perp, 1e-6)
    assert close(prop_par(x, const_p, const_s)
                 + evan_par(x, const_p, const_s), image_par, 1e-6)
    # Perfect mirror: everything is radiated upward.
    mirror = 1 + 3 * (np.sin(d)/d**3 - np.cos(d)/d**2)
    assert close(radiated(x, lambda q: 1.0, False), mirror, 1e-7)

# Sheet reflection as the limit of a very thin slab of the same conductance.
thick = 1e-6                                  # k0 times slab thickness
for eta in (0.01, 1.0):
    eps_slab = 1 + 2j * eta / thick
    for q in (0.5, 10j, 40j):
        r12 = half_p(eps_slab)(q)
        phase = np.exp(2j * inner_q(q, eps_slab) * thick)
        slab = r12 * (1 - phase) / (1 - r12**2 * phase)
        assert abs(slab - sheet_p(eta)(q)) < 2e-3 * abs(slab)

# Power missing from reflection and transmission equals the sheet Joule loss.
for eta in (0.01, 1.0):
    for q in (0.2, 0.9):
        r = sheet_p(eta)(q)
        assert close(1 - r**2 - (1 - r)**2, 2*eta*q*(1 - r)**2, 1e-9)

# Coefficients from Joule heat of the static dipole field, in real space.
eps = 4 + 4j
beta = (eps - 1) / (eps + 1)
volume = dblquad(lambda rho, h: 2*np.pi*rho * (1 + 3*h*h/(rho**2 + h*h))
                 / (rho**2 + h*h)**3, 1, np.inf, 0, np.inf)[0]
joule_half = 3/(2*np.pi) * eps.imag / abs(eps + 1)**2 * volume
area = quad(lambda rho: 2*np.pi*rho * 9*rho**2 / (rho**2 + 1)**5,
            0, np.inf)[0]
joule_sheet = 3/(4*np.pi) * area              # multiplies eta / x^4
assert close(joule_half, 3/8 * beta.imag, 1e-5)
assert close(joule_sheet, 9/16, 1e-6)

# Full integrals reach the three power laws in their own ranges.
x = 1e-3
full_half = evan_perp(x, half_p(eps))
assert close(full_half, 3/8 * beta.imag / x**3, 1e-4)
par_half = evan_par(x, half_p(eps), half_s(eps)) / full_half
assert close(par_half, 0.5, 1e-3)
x, eta = 1e-2, 1e-5
full_sheet = evan_perp(x, sheet_p(eta))
assert close(full_sheet, 9/16 * eta / x**4, 1e-3)
par_sheet = evan_par(x, sheet_p(eta), sheet_s(eta)) / full_sheet
assert close(par_sheet, 0.5, 1e-3)
x, eta = 1e-4, 1e-2
screened_ratio = evan_perp(x, sheet_p(eta)) / (3/8 / (eta * x**2))
screened_exp = exponent(x, sheet_p(eta))
assert close(screened_ratio, 1, 5e-3)         # next term is of order 0.002
assert abs(screened_exp + 2) < 0.02
for x in (0.03, 0.3, 2.0):
    assert close(evan_perp(x, sheet_p(1.0)), 3/8 / x**2, 1e-7)

# Worked example with round model parameters.
wavelength = 600e-9
k0 = 2 * np.pi / wavelength
eta = 0.01
sigma = 2 * epsilon_0 * c * eta
length = sigma / (2 * epsilon_0 * k0 * c)
half, sheet = half_p(eps), sheet_p(eta)
print(f"vacuum wavelength = {wavelength*1e9:.0f} nm")
print(f"1/k0 = {1e9/k0:.2f} nm")
print(f"half-space eps = {eps.real:.0f} + {eps.imag:.0f}i")
print(f"(eps-1)/(eps+1) = {beta.real:.4f} + {beta.imag:.4f}i")
print(f"sheet eta = {eta}, sigma = {sigma*1e6:.2f} microsiemens")
print(f"sheet length l = {length*1e9:.3f} nm")
print(f"Joule coefficient, half-space (of x^-3) = {joule_half:.5f}")
print(f"Joule coefficient, sheet (of eta x^-4) = {joule_sheet:.5f}")
print(f"in-plane/perpendicular: half-space {par_half:.4f},"
      f" sheet {par_sheet:.4f}")
print("Im r_p at evanescent kappa (half-space; eta=0.01; eta=1):")
for k in (5, 10, 20, 1000):
    vals = [np.imag(f(1j*k)) for f in (half, sheet, sheet_p(1.0))]
    print(f"  kappa={k}: {vals[0]:.4f}; {vals[1]:.4f}; {vals[2]:.4f}")

print("evanescent rate/free rate: full, law, full/law, local exponent")
for name, rp, law in (
        ("half-space", half, lambda x: 3/8 * beta.imag / x**3),
        ("sheet", sheet, lambda x: 9/16 * eta / x**4)):
    for z in (5, 10, 20, 40):
        x = k0 * z * 1e-9
        full = evan_perp(x, rp)
        print(f"  {name} z={z} nm: {full:.4g}, {law(x):.4g},"
              f" {full/law(x):.3f}, {exponent(x, rp):.3f}")

# Wavevector that contributes most at 10 nm.
x10 = k0 * 10e-9
kap = np.linspace(0.5, 60, 60000)
for name, rp, expected in (("half-space", half, 1.0), ("sheet", sheet, 1.5)):
    weight = (1 + kap**2) * np.imag(rp(1j*kap)) * np.exp(-2*kap*x10)
    peak = kap[np.argmax(weight)] * x10
    assert close(peak, expected, 0.1)
    print(f"largest contribution at 10 nm, {name}: kappa*x = {peak:.3f}")

# Height at which the weak sheet comes closest to the fourth power.
heights = np.geomspace(0.05, 0.5, 61)
slopes = np.array([exponent(x, sheet) for x in heights])
best = np.argmin(slopes)
x_pred, gap_pred = 7.5**0.25 * np.sqrt(eta), 2*np.sqrt(40/3)*eta
assert close(heights[best], x_pred, 0.1)
assert close(slopes[best] + 4, gap_pred, 0.1)  # higher orders: about 4 %
print(f"steepest sheet exponent = {slopes[best]:.3f}"
      f" at z = {heights[best]/k0*1e9:.1f} nm")
print(f"estimate: exponent {-4+gap_pred:.3f} at z = {x_pred/k0*1e9:.1f} nm")

print("radiated power/free power and quantum yield:")
for name, rp, thin in (("half-space", half, False), ("sheet", sheet, True)):
    rads = []
    for z in (5, 10, 20):
        x = k0 * z * 1e-9
        rad = radiated(x, rp, thin)
        total = 1 + prop_perp(x, rp) + evan_perp(x, rp)
        assert rad < total
        rads.append(rad)
        print(f"  {name} z={z} nm: {rad:.3f}, yield {rad/total:.4f}")
    assert max(rads) < 1.3 * min(rads)

strong = sheet_p(1.0)
print(f"eta=1 sheet at 10 nm: rate {evan_perp(x10, strong):.3f},"
      f" exponent {exponent(x10, strong):.3f}")
print(f"eta=0.01 sheet at z = l/100 (formal): exponent {screened_exp:.3f},"
      f" full/(x^-2 law) {screened_ratio:.4f}")
print("PASS")
```

It prints:

```
vacuum wavelength = 600 nm
1/k0 = 95.49 nm
half-space eps = 4 + 4i
(eps-1)/(eps+1) = 0.7561 + 0.1951i
sheet eta = 0.01, sigma = 53.09 microsiemens
sheet length l = 0.955 nm
Joule coefficient, half-space (of x^-3) = 0.07317
Joule coefficient, sheet (of eta x^-4) = 0.56250
in-plane/perpendicular: half-space 0.5000, sheet 0.5000
Im r_p at evanescent kappa (half-space; eta=0.01; eta=1):
  kappa=5: 0.2067; 0.0499; 0.1923
  kappa=10: 0.1977; 0.0990; 0.0990
  kappa=20: 0.1957; 0.1923; 0.0499
  kappa=1000: 0.1951; 0.0990; 0.0010
evanescent rate/free rate: full, law, full/law, local exponent
  half-space z=5 nm: 518.7, 509.7, 1.018, -2.961
  half-space z=10 nm: 69.12, 63.72, 1.085, -2.821
  half-space z=20 nm: 11.27, 7.965, 1.415, -2.334
  half-space z=40 nm: 2.917, 0.9956, 2.930, -1.587
  sheet z=5 nm: 646.8, 748.4, 0.864, -3.748
  sheet z=10 nm: 45.16, 46.77, 0.965, -3.905
  sheet z=20 nm: 2.976, 2.923, 1.018, -3.921
  sheet z=40 nm: 0.2035, 0.1827, 1.114, -3.785
largest contribution at 10 nm, half-space: kappa*x = 0.973
largest contribution at 10 nm, sheet: kappa*x = 1.476
steepest sheet exponent = -3.930 at z = 15.7 nm
estimate: exponent -3.927 at z = 15.8 nm
radiated power/free power and quantum yield:
  half-space z=5 nm: 0.439, yield 0.0008
  half-space z=10 nm: 0.432, yield 0.0062
  half-space z=20 nm: 0.417, yield 0.0345
  sheet z=5 nm: 1.000, yield 0.0015
  sheet z=10 nm: 1.000, yield 0.0217
  sheet z=20 nm: 1.000, yield 0.2513
eta=1 sheet at 10 nm: rate 34.196, exponent -2.000
eta=0.01 sheet at z = l/100 (formal): exponent -2.002, full/(x^-2 law) 0.9987
PASS
```
